# Transmissive finite-length Warburg element: limits and scaling

## Result

Hydrogen enters a palladium foil at $x=0$ and is oxidised at $x=d$, where its concentration is held at zero. The area-specific diffusion impedance of the entry face is

$$Z=R_d\,\frac{\tanh s}{s},\qquad s=\sqrt{j\theta},\qquad \theta=\omega\tau,\qquad \tau=\frac{d^2}{D},\qquad R_d=\frac{k_BT\,d}{e^2Dc_0}.$$

Here $D$ is the hydrogen diffusivity and $c_0$ the steady number density of hydrogen just inside the entry face.

- **Low frequency**, $\theta\to0$: $Z/R_d=1-\dfrac{j\theta}{3}-\dfrac{2\theta^2}{15}+O(\theta^3)$.
- **High frequency**, $\theta\to\infty$: $Z/R_d=\dfrac{1-j}{\sqrt{2\theta}}\left[1-2\exp(-2s)+\dots\right]$, a line of phase $-\pi/4$.
- **Peak**: $-\mathrm{Im}\,Z$ has a single maximum, 0.417 $R_d$, at $\theta=$ 2.54.

**Conventions.** Signals vary as $\exp(j\omega t)$, the root has positive real part, anodic current is positive, and $e$ is the elementary charge.

**Premises.** Hydrogen is a dilute ideal solute with constant $D$. The entry reaction $\mathrm{H^+}+\mathrm{e^-}\rightleftharpoons\mathrm{H}$ is in equilibrium at constant proton activity. The signal is small, and $Z$ excludes double-layer charging and ohmic drop.

## Scaling

The ratio of the concentration amplitude to the flux amplitude at the entry face has the dimension time/length and depends on $\omega$, $D$ and $d$. It therefore equals $(d/D)\,f(\omega d^2/D)$. Large $\omega$, large $d$ and small $D$ all lead to the same regime, $\theta\to\infty$.

The leading exponents, each with the other parameters fixed, are:

| Parameter | $\mathrm{Re}\,Z$, $\theta\to0$ | $-\mathrm{Im}\,Z$, $\theta\to0$ | Both parts, $\theta\to\infty$ |
|---|---|---|---|
| $\omega$ | 0 | 1 | −1/2 |
| $d$ | 1 | 3 | 0 |
| $D$ | −1 | −2 | −1/2 |
| $c_0$ | −1 | −1 | −1 |
| $T$ | 1 | 1 | 1 |

Since $\theta$ contains neither $c_0$ nor $T$, varying either one alone produces no crossover.

## Crossovers

- The limiting moduli $R_d$ and $R_d/\sqrt\theta$ meet at $\theta=1$. This means $\omega=D/d^2$, or $d=\sqrt{D/\omega}$, or $D=\omega d^2$, according to which parameter is varied.
- The limiting forms of $-\mathrm{Im}\,Z/R_d$, namely $\theta/3$ and $1/\sqrt{2\theta}$, meet at $\theta=(9/2)^{1/3}=$ 1.65. This lies below the peak position.

## Numbers for a model foil

Take $T=$ 298 K and $d=$ 50 µm, with assumed values $D=$ 4 × 10⁻⁷ cm²/s and $c_0=$ 6 × 10¹⁹ cm⁻³. The model then gives

- $\tau=$ 62.5 s
- steady permeation current density $eDc_0/d=$ 0.769 mA/cm²
- $R_d=$ 33.4 Ω cm²
- modulus crossover at $\omega/2\pi=$ 0.00255 Hz

Impedances in the table are in Ω cm². The limiting forms are $1-2\theta^2/15$ and $\theta/3$ in the first row, and $1/\sqrt{2\theta}$ for both parts in the last, each multiplied by $R_d$.

| $\omega/2\pi$ (Hz) | $\theta$ | $\mathrm{Re}\,Z$ | Limiting form | $-\mathrm{Im}\,Z$ | Limiting form |
|---|---|---|---|---|---|
| 0.0005 | 0.196 | 33.22 | 33.22 | 2.172 | 2.185 |
| 0.00647 (peak) | 2.54 | 19.42 | – | 13.93 | – |
| 0.1 | 39.3 | 3.769 | 3.768 | 3.768 | 3.768 |

## Proofs

**Impedance.** The concentration amplitude $u$ obeys $Du''=j\omega u$ with $u(d)=0$. With $k=\sqrt{j\omega/D}$,

$$u=u_0\frac{\sinh k(d-x)}{\sinh kd},\qquad J=-Du'(0)=Dk\,u_0\coth kd.$$

The Nernst equation gives the potential amplitude $-k_BTu_0/(ec_0)$. Insertion is cathodic, so the current amplitude is $-eJ$. Their quotient is

$$Z=\frac{k_BT}{e^2c_0}\,\frac{\tanh kd}{Dk},$$

which is the stated result, since $kd=s$.

**Low frequency.** Insert $s^2=j\theta$ in $\tanh s/s=1-s^2/3+2s^4/15-\dots$. The steady state gives the same dc value: $E=\text{const}-(k_BT/e)\ln c_0$ and $i=-eDc_0/d$ yield $dE/di=R_d$.

**High frequency.** Write $\tanh s=1-2/[\exp(2s)+1]$ and expand in $\exp(-2s)$. The relative correction has leading modulus $2\exp(-\sqrt{2\theta})$. The prefactor $R_d/\sqrt\tau=k_BT/(e^2c_0\sqrt D)$ does not contain $d$.

**Peak.** With $y=\sqrt{2\theta}$, separating real and imaginary parts gives

$$\frac{Z}{R_d}=\frac{(\sinh y+\sin y)-j(\sinh y-\sin y)}{y(\cosh y+\cos y)}.$$

The derivative of $-\mathrm{Im}\,Z/R_d$ with respect to $y$ is $P/[y(\cosh y+\cos y)]^2$, where

$$P=2y\sinh y\sin y-(\sinh y-\sin y)(\cosh y+\cos y).$$

To expand $P$, use

$$\sinh y\sin y=\sum_{k\ge0}\frac{(-1)^k2^{2k+1}y^{4k+2}}{(4k+2)!},$$

$$(\sinh y-\sin y)(\cosh y+\cos y)=\tfrac12(\sinh2y-\sin2y)-2\int_0^y\sinh t\,\sin t\,dt.$$

In these sums $k$ is the summation index. The result is

$$P=\sum_{k\ge0}\frac{2^{2k+3}\,y^{4k+3}}{(4k+3)!}\left[(-1)^k(2k+2)-4^k\right].$$

The bracket is 1 for $k=0$ and negative for every $k\ge1$. Hence $P/y^3$ falls strictly from $4/3$ to $-\infty$ and changes sign once, so the maximum is unique. The root $y=$ 2.25 gives $\theta=y^2/2=$ 2.54.